# Mean and variance of a multiphonon line with several displaced modes

## A single cold mode

Take one vibration of frequency $\omega$ with mass-weighted coordinate $Q$ and momentum $P$, in atomic units, so that $\hbar=1$. An electronic transition moves the minimum of its potential by $d>0$ and leaves the frequency unchanged:

$$H_i=\tfrac12P^2+\tfrac12\omega^2Q^2,\qquad H_f=E_0+\tfrac12P^2+\tfrac12\omega^2(Q-d)^2 .$$

Let the system start in the ground state $|0\rangle$ of $H_i$. The lowering operator $a$ of $H_i$ satisfies $Q=(a+a^\dagger)/\sqrt{2\omega}$. Replacing $Q$ by $Q-d$ gives the lowering operator of $H_f$,

$$b=a-d\sqrt{\omega/2}=a-\sqrt S,\qquad S=\tfrac12\omega d^2 .$$

The number $S$ is the Huang-Rhys factor. Since $a|0\rangle=0$, we have $b|0\rangle=-\sqrt S\,|0\rangle$. Project this on the final level $\langle n|$ and use $\langle n|b=\sqrt{n+1}\,\langle n+1|$:

$$\sqrt{n+1}\,\langle n+1|0\rangle=-\sqrt S\,\langle n|0\rangle .$$

Squaring, iterating and normalizing gives the Poisson law $|\langle n|0\rangle|^2=e^{-S}S^n/n!$. Its sums are $\overline{n}=S$ and $\overline{n(n-1)}=S^2$, so its variance is $S^2+S-S^2=S$. The two zero-point energies are equal, so reaching level $n$ costs $E_0+n\omega$. The line therefore has mean $E_0+S\omega$ and variance $S\omega^2$.

With several modes at finite temperature the distribution is no longer Poissonian, but its first two moments remain simple.

## Setting and theorem

**Assumptions.**

1. Both electronic states have the same harmonic modes and frequencies $\omega_k$. The minimum of the final state is displaced by $d_k$ along $Q_k$.
2. The electronic matrix element $V$ does not depend on the coordinates (Condon approximation).
3. The vibrations start in equilibrium in the initial state, at thermal energy $T$ (Boltzmann's constant times temperature).

Let $|i\rangle$ and $|f\rangle$ be the vibrational states of $H_i$ and $H_f$, and $p_i$ the Boltzmann weights. The line shape is

$$F(E)=\sum_i p_i\sum_f|\langle f|i\rangle|^2\,\delta\big(E-(E_f-E_i)\big).$$

Here $E$ is final minus initial total energy. Optical absorption samples $F$ at the photon energy, and the frequency prefactor of the spectrum is not part of $F$. A nonradiative transition conserves the total energy and has the golden-rule rate $2\pi|V|^2F(0)$; for carrier capture, $E_0$ then includes the energy of the carrier. Discrete modes give a set of sharp lines, so a rate also requires a continuum of modes or some broadening.

**Theorem.** Let $S_k=\tfrac12\omega_kd_k^2$ and $n_k=1/(e^{\omega_k/T}-1)$. Then $F$ has

$$\text{mean}=E_0+\lambda,\qquad \lambda=\sum_kS_k\omega_k,$$

$$\text{variance}=\sum_kS_k(2n_k+1)\,\omega_k^2,$$

$$\text{third central moment}=\sum_kS_k\omega_k^3 .$$

The thermal occupations enter the variance but neither the mean nor the third central moment.

## Lemmas and proof

**Lemma 1 (energy gap).** The operator $A=H_f-H_i$ is linear in the coordinates:

$$A=E_0+\lambda-\sum_k\omega_k^2d_kQ_k .$$

*Proof.* The kinetic energies cancel. For each mode,

$$\tfrac12\omega_k^2(Q_k-d_k)^2-\tfrac12\omega_k^2Q_k^2=\tfrac12\omega_k^2d_k^2-\omega_k^2d_kQ_k,$$

and $\tfrac12\omega_k^2d_k^2=S_k\omega_k$. ∎

**Lemma 2 (moments).** Let $M_m$ be the $m$-th moment of $F$, and let $\langle\cdot\rangle$ be the thermal average in the initial state. For any $H_f=H_i+A$,

$$M_1=\langle A\rangle,\qquad M_2=\langle A^2\rangle,\qquad M_3=\langle A^3\rangle+\tfrac12\langle[A,[H_i,A]]\rangle .$$

*Proof.* The final states are complete, so

$$M_m=\sum_ip_i\langle i|(H_f-E_i)^m|i\rangle .$$

Because $H_i|i\rangle=E_i|i\rangle$, we have $(H_f-E_i)|i\rangle=A|i\rangle$, and likewise $\langle i|(H_f-E_i)=\langle i|A$. One factor gives $M_1$. Two factors, one acting to each side, give $M_2$. With three factors the middle one remains:

$$\langle i|A(H_f-E_i)A|i\rangle=\langle i|A^3|i\rangle+\langle i|A(H_i-E_i)A|i\rangle .$$

Now expand $[A,[H_i,A]]=2AH_iA-A^2H_i-H_iA^2$. Its expectation value in $|i\rangle$ is $2\langle i|A(H_i-E_i)A|i\rangle$, twice the last term. ∎

$H_i$ and $H_f$ do not commute, yet this has no effect on the mean or the variance. These equal the mean and variance of the vertical energy gap over the initial thermal distribution of coordinates. The third moment is the first to contain a commutator.

**Lemma 3 (thermal averages).** $\langle Q_k\rangle=0$ and $\langle Q_kQ_l\rangle=\delta_{kl}(2n_k+1)/(2\omega_k)$.

*Proof.* $H_i$ is a sum over modes and is even in each coordinate. Hence $\langle Q_k\rangle=0$, and for $k\neq l$ the average factorizes into zero. For $k=l$,

$$Q_k^2=\frac{a_k^2+a_k^{\dagger2}+a_ka_k^\dagger+a_k^\dagger a_k}{2\omega_k}.$$

The first two terms change the level and average to zero. The last two equal $2a_k^\dagger a_k+1$. With $x=e^{-\omega_k/T}$, the average level number is

$$(1-x)\sum_NNx^N=\frac{x}{1-x}=n_k .\qquad∎$$

**Proof of the theorem.** Lemmas 1 to 3 give $M_1=\langle A\rangle=E_0+\lambda$. Write $A=E_0+\lambda+\delta$ with $\delta=-\sum_k\omega_k^2d_kQ_k$. The variance is

$$\langle\delta^2\rangle=\sum_k\omega_k^4d_k^2\,\frac{2n_k+1}{2\omega_k}=\sum_k\tfrac12\omega_k^3d_k^2(2n_k+1)=\sum_kS_k\omega_k^2(2n_k+1).$$

For the third central moment, apply Lemma 2 to $H_f-(E_0+\lambda)$, which replaces $A$ by $\delta$. The average $\langle\delta^3\rangle$ vanishes because $\delta$ is odd under reversal of all coordinates. From $[H_i,Q_k]=-iP_k$ follows $[H_i,\delta]=i\sum_k\omega_k^2d_kP_k$, and with $[Q_k,P_l]=i\delta_{kl}$,

$$\tfrac12[\delta,[H_i,\delta]]=-\tfrac i2\sum_k\omega_k^4d_k^2\,(i)=\tfrac12\sum_k\omega_k^4d_k^2=\sum_kS_k\omega_k^3 .\qquad∎$$

**Remark (finding the displacements).** If $K$ is the force-constant matrix in mass-weighted atomic coordinates and $\mathbf a$ the displacement of the minimum, then $d_k$ is the projection of $\mathbf a$ on the $k$-th eigenvector of $K$. Take $K_{11}=1$, $K_{22}=1.5$, $K_{12}=0.3$, $\mathbf a=(0.9,-0.6)$, $T=0.4$ and $E_0=0$, in model units. The mean is

$$\tfrac12\mathbf a^{\mathsf T}K\mathbf a=\tfrac12(0.81-0.324+0.54)=0.513 .$$

The modes have $\omega=0.927$ and $1.281$, with $|d|=1.070$ and $0.162$, and the theorem gives the variance $0.555+0.030=0.585$. Direct diagonalization of both Hamiltonians in the original coordinates, without normal modes, gives 0.51300 and 0.58509.

## Corollaries

**Corollary 1 (cold and hot limits).** As $T\to0$ the variance tends to $\sum_kS_k\omega_k^2$. For $T$ large against every $\omega_k$ it tends to $2\lambda T$, and at any finite $T$ it exceeds $2\lambda T$.

*Proof.* First rewrite the occupation factor:

$$2n_k+1=\frac{e^{\omega_k/T}+1}{e^{\omega_k/T}-1}=\coth\frac{\omega_k}{2T}.$$

This tends to 1 in the cold limit. For small $x$, $\coth x\approx1/x+x/3$, so each mode contributes

$$S_k\omega_k^2\left(\frac{2T}{\omega_k}+\frac{\omega_k}{6T}\right)=2TS_k\omega_k+\frac{S_k\omega_k^3}{6T}.$$

The sum of the first terms is $2\lambda T$. The inequality follows from $\tanh x<x$, that is $\coth x>1/x$, for $x>0$. ∎

The classical result needs only the relaxation energy $\lambda$. Outside that limit, the way $\lambda$ is divided among the frequencies matters.

**Corollary 2 (one effective mode).** Replace all modes by one with $\bar S=\sum_kS_k$ and $\bar\omega=\lambda/\bar S$. The mean is unchanged. The variance is too small unless all modes with $S_k\neq0$ have equal frequencies.

*Proof.* With $x=\omega/2T$, the variance per unit of $S$ is $4T^2h(x)$, where $h=x^2\coth x$. Differentiating twice,

$$h''=2\coth x-\frac{4x}{\sinh^2x}+\frac{2x^2\coth x}{\sinh^2x}=\frac{2}{\sinh^2x}\left[\coth x\,(\sinh^2x+x^2)-2x\right].$$

Since $\sinh^2x+x^2\ge2x\sinh x$, the bracket is at least $2x(\cosh x-1)>0$. So $h$ is strictly convex, and its average with weights $S_k/\bar S$ exceeds its value at the average frequency unless the frequencies coincide. At $T=0$ the same argument applies to $\omega^2$. ∎

**Corollary 3 (reverse transition).** Starting from equilibrium in the displaced state at the same $T$, the line has mean $-E_0+\lambda$ and the same variance.

*Proof.* Put $Q_k=d_k+Q_k'$ in Lemma 1 and use $\sum_k\omega_k^2d_k^2=2\lambda$:

$$H_i-H_f=-A=-E_0+\lambda+\sum_k\omega_k^2d_kQ_k' .$$

The $Q_k'$ have the averages of Lemma 3, and the sign of the linear term does not affect the variance. ∎

For light emission the photon carries away the energy lost, so on the scale of photon energy the emission line shape has mean $E_0-\lambda$. The means of the absorption and emission line shapes are $2\lambda$ apart. Measured spectra also contain frequency prefactors, which shift their means, so these must be divided out before the comparison.

## Example: electron capture by an oxide trap

Consider a trap in the SiO$_2$ gate oxide of a silicon transistor, with $E_0=-0.5$ eV. Three modes represent its vibrations. Their energies are 0.05, 0.10 and 0.13 eV, their displacements 0.40, 0.15 and 0.10 Å, and the effective mass is 20 atomic mass units. These are model values, not data for an identified defect.

In ordinary coordinates $S_k=M\omega_kd_k^2/(2\hbar)$, which gives $S_1=19.14$. Since $S\propto\omega d^2$ at fixed mass, $S_2=19.14\times2\times(0.15/0.40)^2=5.38$ and $S_3=19.14\times2.6\times(0.10/0.40)^2=3.11$. Then

$$\lambda=0.957+0.538+0.404=1.899\ \text{eV},$$

and the mean is $-0.5+1.899=1.399$ eV (0.0514 hartree).

At 300 K the occupations are 0.169, 0.021 and 0.007. The three variances, in eV$^2$, are

$$19.14\times1.338\times0.05^2=0.0640,$$
$$5.383\times1.043\times0.10^2=0.0561,$$
$$3.110\times1.0132\times0.13^2=0.0533 .$$

Their sum is 0.1734 eV$^2$, a standard deviation of 0.416 eV (0.0153 hartree). A direct thermal sum over squared overlap integrals of the oscillator functions gives the same mean and variance, as the numerical output shows.

The stiffest mode carries 11 % of the total Huang-Rhys factor but 31 % of the variance, because of the weight $\omega_k^2$. The classical expression $\sqrt{2\lambda T}$ gives 0.313 eV, 25 % below the quantum standard deviation: two of the three phonon energies are about four and five times the thermal energy of 0.0259 eV, so their motion is mostly zero-point motion. One effective mode of 0.069 eV gives 0.388 eV, 7 % too small.

At 400 K the mean is unchanged and the standard deviation is 0.438 eV. The variance has grown by 11 %, where the classical law would give 33 %. About 70 % of the growth comes from the softest mode.

**Remark (tails).** Two moments do not fix the tail. At 300 K the point $E=0$ lies $1.399/0.416=3.4$ standard deviations below the mean. The line has a weight of $6.8\times10^{-5}$ below it (counting half of any line at $E=0$), whereas a Gaussian of equal mean and variance has $3.9\times10^{-4}$, 5.7 times as much. At 400 K the ratio is 3.1. The sign agrees with the positive skewness, 0.20 at 300 K, which points to a depleted low-energy side. A capture rate depends on $F(0)$ rather than on this integrated weight, but the comparison warns against using the Gaussian there.

## Where the assumptions fail

**Changed frequencies.** Lemma 2 still holds, but $A$ acquires a quadratic term. For final frequencies $r\omega_k$ at fixed $d_k$,

$$\langle A\rangle=E_0+r^2\lambda-\tfrac12(1-r^2)\sum_k\omega_k^2\langle Q_k^2\rangle,$$

where $E_0$ is the difference of the minima, no longer the zero-phonon energy. The mean now depends on temperature. By Lemma 3 the last sum is $\sum_k\omega_k(n_k+\tfrac12)=0.151$ eV at 300 K. For $r=0.9$ the mean is $-0.5+0.81\times1.899-0.095\times0.151=1.024$ eV, a drop of 0.375 eV. The standard deviation falls to 0.338 eV. The slope of the gap at $Q=0$ is smaller by the factor 0.81, which alone would give 0.337 eV; the quadratic term in $A$ adds the small remainder.

**Anharmonicity.** Multiply the softest mode's final potential by $1+c(x-d)$, where $x$ is its ordinary coordinate and $c=0.5$ Å$^{-1}$ is a trial value. At the starting point $x=0$ the factor is 0.8. Far from the minimum this cubic potential is unbounded below, so it serves only as a local correction over the thermal range of $x$, where the moments of the vertical gap are taken. The mean falls by 0.20 eV and the standard deviation becomes 0.375 eV.

**Non-Condon coupling.** Let the matrix element vary as $e^{-\kappa x}$ along the softest mode, with $\kappa=0.627$ Å$^{-1}$ from a 3 eV barrier and half the free-electron mass. The weight $e^{-2\kappa x}$ moves the centre of the Gaussian coordinate distribution by $-2\kappa\langle x^2\rangle$. The gap falls by 4.785 eV per Å, and the root-mean-square coordinate is 0.0529 Å, so the mean rises by $2\times0.627\times0.0529^2\times4.785=0.017$ eV. Because $e^{-\kappa x}$ does not commute with the kinetic energy, the exact shift contains a further term $\hbar^2\kappa^2/(2M)=4\times10^{-5}$ eV, which is negligible here. For this trial form the shift of the mean is small beside the other effects. The estimate does not cover a matrix element that is small or zero at the equilibrium geometry, such as one linear in the coordinate, where the Condon approximation fails at leading order.

**Comparison with real oxides.** The phonon energies of SiO$_2$ extend to roughly 0.15 eV, so the three mode energies of the example lie within their range. A real gate oxide has a continuous phonon spectrum, for which the sums over $k$ become integrals. It is also amorphous, so $E_0$ and the displacements differ from trap to trap. If only $E_0$ varies, a spread of 0.3 eV, a rough value, raises the standard deviation over the ensemble at 300 K to $\sqrt{0.1734+0.09}=0.51$ eV, although each trap keeps its own width of 0.416 eV. An oxide field of 5 MV/cm shifts the level of a unit charge 1 nm from the interface by 0.5 eV, with a sign set by the field direction. With the trial values used here this is the largest change of the mean, but the ranking depends on those values: a frequency ratio below $r\approx0.86$ would lower the mean by more than 0.5 eV. If the field changes neither the displacements nor the frequencies, it moves the line without altering its width.

## Values computed for the example and the checks

```
Effective mass: 20 atomic mass units
Energy difference of minima E0: -0.50 eV
Mode 1: phonon 0.05 eV, shift 0.40 angstrom
  S = 19.138, S*q = 0.9569 eV
  slope of energy gap = 4.785 eV/angstrom
Mode 2: phonon 0.10 eV, shift 0.15 angstrom
  S = 5.383, S*q = 0.5383 eV
  slope of energy gap = 7.177 eV/angstrom
Mode 3: phonon 0.13 eV, shift 0.10 angstrom
  S = 3.110, S*q = 0.4043 eV
  slope of energy gap = 8.086 eV/angstrom
Sum of S: 27.631
Relaxation energy: 1.8994 eV
Third cumulant: 0.01461 eV^3
T = 300 K, kT = 0.02585 eV
  mode 1: n = 0.1690, rms = 0.0529 angstrom, variance = 0.06402 eV^2
  mode 2: n = 0.0213, rms = 0.0330 angstrom, variance = 0.05612 eV^2
  mode 3: n = 0.0066, rms = 0.0285 angstrom, variance = 0.05325 eV^2
  mean = 1.3994 eV = 0.05143 hartree
  variance = 0.17339 eV^2
  standard deviation = 0.4164 eV = 0.01530 hartree
  skewness = 0.202
  classical standard deviation = 0.3134 eV
  single-mode standard deviation = 0.3876 eV
  weight below E=0: line 6.838e-05, Gaussian 3.885e-04
T = 400 K, kT = 0.03447 eV
  mode 1: n = 0.3062, rms = 0.0581 angstrom, variance = 0.07715 eV^2
  mode 2: n = 0.0582, rms = 0.0342 angstrom, variance = 0.06009 eV^2
  mode 3: n = 0.0236, rms = 0.0290 angstrom, variance = 0.05503 eV^2
  mean = 1.3994 eV = 0.05143 hartree
  variance = 0.19227 eV^2
  standard deviation = 0.4385 eV = 0.01611 hartree
  skewness = 0.173
  classical standard deviation = 0.3619 eV
  single-mode standard deviation = 0.4144 eV
  weight below E=0: line 2.290e-04, Gaussian 7.075e-04
Single-mode phonon energy: 0.0687 eV
Reverse transition mean: 2.3994 eV
Coupled pair (model units): mean 0.51300, variance 0.58509
Neglected effects at 300 K:
  final/initial frequency 0.90: mean 1.0242 eV, st. dev. 0.3375 eV
  cubic coefficient 0.5 1/angstrom: mean shift -0.2014 eV, st. dev. 0.3748 eV
  barrier 3.0 eV, mass ratio 0.5: kappa = 0.627 1/angstrom
  tunnelling (non-Condon) mean shift: 0.0168 eV
  field 5 MV/cm at depth 1 nm: E0 shift 0.50 eV
  trap spread 0.3 eV: ensemble st. dev. 0.5132 eV
```
